\section{Premises and statement of the problem}

A run-to-run controller has to choose the settings $u_1,\dots,u_n$ of $n$ recipe knobs so that one output, here an etch depth, meets its target on the next run. When two or more knobs act on the depth, this one condition does not fix the settings, and a cost is used to choose among them. The derivation rests on three premises.

\emph{Premise 1: the model is affine.} The depth predicted for the recipe $u$ is
\begin{equation}\label{eq:model}
d(u)=d_0+\sum_{i=1}^{n} b_i\,(u_i-u_i^0).
\end{equation}
Here $u^0$ is the reference recipe, from which the controller is to depart as little as possible, and $d_0$ is the depth currently predicted for that recipe. The gain $b_i$ is the change of depth per unit of knob $i$ and may have either sign. The numbers $d_0$ and $b_i$ stay fixed while one recipe is chosen, and ``depth'' below means the prediction of this model.

\emph{Premise 2: the limits form a box.} Each knob can be set to any value in its qualified range,
\begin{equation}\label{eq:box}
\ell_i\le u_i\le h_i ,
\end{equation}
whatever the other knobs do. The limits are finite, with $\ell_i<h_i$. The set of recipes that obey all these limits is called the box. The reference recipe may lie inside or outside it.

\emph{Premise 3: the cost is a weighted sum of squares.} The cost of a recipe is
\begin{equation}\label{eq:cost}
J(u)=\frac12\sum_i w_i\,(u_i-u_i^0)^2,\qquad w_i>0 .
\end{equation}
We write $w_i=1/s_i^2$, where the scale $s_i$ is the move of knob $i$, in its own unit, that costs $1/2$. Then $J$ is a pure number, and moves in seconds, watts and pascals can be compared. The factor $1/2$ does not change which recipe is cheapest; it fixes the scale of the multiplier introduced below.

Let $d_T$ be the target depth and $\Delta=d_T-d_0$ the required correction. Collecting the constants in \eqref{eq:model} turns the condition $d(u)=d_T$ into
\begin{equation}\label{eq:target}
\sum_i b_iu_i=c,\qquad c=c_0+\Delta,\qquad c_0=\sum_i b_iu_i^0 .
\end{equation}
A recipe is called feasible if it lies in the box and satisfies \eqref{eq:target}. The problem is to find the feasible recipe of least cost.

A knob with $b_i=0$ does not enter the target equation. Its term in $J$ is smallest at the point of its range nearest to $u_i^0$, so it can be set there and removed from the problem. From here on, at least one knob remains and every $b_i$ is nonzero.

\section{Which targets can be reached}

To treat both signs of the gain together, name the two limits of a knob by their effect on the depth. The shallow limit $u_i^-$ and the deep limit $u_i^+$ are
\begin{equation}\label{eq:ends}
(u_i^-,u_i^+)=
\begin{cases}
(\ell_i,h_i), & b_i>0,\\
(h_i,\ell_i), & b_i<0 .
\end{cases}
\end{equation}
Multiplying \eqref{eq:box} by $b_i$, and reversing the inequalities when $b_i<0$, gives $b_iu_i^-\le b_iu_i\le b_iu_i^+$ in both cases. Summing over the knobs shows that every recipe in the box obeys
\begin{equation}\label{eq:reach}
c_{\min}\le\sum_i b_iu_i\le c_{\max},\qquad
c_{\min}=\sum_i b_iu_i^-,\quad c_{\max}=\sum_i b_iu_i^+ .
\end{equation}
We call $[c_{\min},c_{\max}]$ the reachable interval. Its width is $\sum_i|b_i|(h_i-\ell_i)$, which is positive, and it does not depend on the weights. If $c$ lies outside this interval, no feasible recipe exists, and no choice of weights can produce one.

The same inequalities identify the closest approach to a target that is out of reach. For $c>c_{\max}$ the shortfall of a recipe in the box is
\begin{equation}
c-\sum_i b_iu_i=(c-c_{\max})+\sum_i b_i\,(u_i^+-u_i).
\end{equation}
No term of the last sum is negative, so the shortfall is least when every knob stands at its deep limit, and it then equals $c-c_{\max}$. For $c<c_{\min}$ the same argument puts every knob at its shallow limit. It remains to show that each $c$ within the interval has a cheapest feasible recipe, and to construct it.

\section{Separating the knobs with a multiplier}

The cost is a sum of one-knob terms, and the box restricts each knob separately. It is the target equation that couples the knobs. To undo this coupling, take a real number $\mu$, with the unit of an inverse depth, and form the Lagrangian
\begin{equation}\label{eq:lag}
L(u,\mu)=J(u)-\mu\Bigl(\sum_i b_iu_i-c\Bigr).
\end{equation}
For a recipe that meets the target the bracket vanishes, so $L=J$ whatever the value of $\mu$. The plan is to minimise $L$ over the box at fixed $\mu$, without imposing the target, and then to adjust $\mu$ until the minimiser meets the target.

Define the unclipped setting of knob $i$ as
\begin{equation}\label{eq:v}
v_i(\mu)=u_i^0+\mu\,\frac{b_i}{w_i}.
\end{equation}
Completing the square in the terms of $L$ that contain $u_i$ gives
\begin{equation}
\frac{w_i}{2}(u_i-u_i^0)^2-\mu b_iu_i
=\frac{w_i}{2}(u_i-v_i)^2-\mu b_iu_i^0-\frac{\mu^2b_i^2}{2w_i},
\end{equation}
as expanding the square on the right confirms. Summing over the knobs and adding $\mu c$, we obtain
\begin{equation}\label{eq:square}
L(u,\mu)=\frac12\sum_i w_i\,(u_i-v_i)^2+\mu\Delta-\frac{\mu^2}{2}\sum_i\frac{b_i^2}{w_i}.
\end{equation}
The last two terms do not depend on the recipe. Minimising $L$ therefore means bringing each knob as close to its own $v_i$ as its range allows. Define the clipping function and the clipped setting by
\begin{equation}\label{eq:U}
\begin{aligned}
\operatorname{clip}(v;\ell,h)&=\min\{h,\max\{\ell,v\}\},\\
U_i(\mu)&=\operatorname{clip}\bigl(v_i(\mu);\ell_i,h_i\bigr).
\end{aligned}
\end{equation}
Clipping leaves a value within the range unchanged and replaces a value outside it by the nearer limit.

For any setting $u_i$ in the range, the clipped setting satisfies
\begin{equation}\label{eq:sign}
(u_i-U_i)(U_i-v_i)\ge0 .
\end{equation}
There are three cases to check. If $v_i$ lies in the range, then $U_i=v_i$ and the second factor is zero. If $v_i>h_i$, then $U_i=h_i$, the second factor is negative and the first is not positive. If $v_i<\ell_i$, then $U_i=\ell_i$, the second factor is positive and the first is not negative.

Now write $u_i-v_i=(u_i-U_i)+(U_i-v_i)$ and square. By \eqref{eq:sign} the cross term is not negative, so
\begin{equation}
(u_i-v_i)^2\ge(u_i-U_i)^2+(U_i-v_i)^2 .
\end{equation}
Multiplying by $w_i/2$, summing, and using \eqref{eq:square} for both $u$ and $U$ gives
\begin{equation}\label{eq:key}
L(u,\mu)\ge L\bigl(U(\mu),\mu\bigr)+\frac12\sum_i w_i\bigl(u_i-U_i(\mu)\bigr)^2
\end{equation}
for every recipe $u$ in the box and every real $\mu$. Thus $U(\mu)$ minimises $L$ over the box.

\section{How the depth responds to the multiplier}

The clipped recipe meets the target when the response function
\begin{equation}\label{eq:gdef}
g(\mu)=\sum_i b_iU_i(\mu)
\end{equation}
equals $c$. To find the shape of $g$, define for each knob a slope $a_i$ and two breakpoints $\mu_i^-$ and $\mu_i^+$:
\begin{equation}\label{eq:break}
a_i=\frac{b_i^2}{w_i},\qquad
\mu_i^\pm=\frac{w_i\,(u_i^\pm-u_i^0)}{b_i}.
\end{equation}
By \eqref{eq:v}, the breakpoints are the multipliers at which $v_i$ arrives at the shallow and the deep limit. They are ordered in the same way for both signs of the gain, because $\mu_i^+-\mu_i^-=w_i(h_i-\ell_i)/|b_i|$ is positive.

The unclipped contribution of knob $i$ is $b_iv_i=b_iu_i^0+a_i\mu$, which rises with $\mu$ because $a_i>0$. A knob of negative gain moves down as $\mu$ rises, and so it too deepens the etch. For $\mu\le\mu_i^-$ the knob is held at its shallow limit, and for $\mu\ge\mu_i^+$ it is held at its deep limit. Strictly between its breakpoints it follows $v_i$, and we call it free. In all three cases $b_iU_i=b_iu_i^0+a_i\operatorname{clip}(\mu;\mu_i^-,\mu_i^+)$, so that
\begin{equation}\label{eq:g}
g(\mu)=c_0+\sum_i a_i\operatorname{clip}(\mu;\mu_i^-,\mu_i^+).
\end{equation}

Each term of this sum is a ramp: constant, then rising linearly, then constant again. Hence $g$ is continuous, nondecreasing and piecewise linear, and between breakpoints its slope is the sum of $a_i$ over the free knobs. At and below the smallest breakpoint all knobs are at their shallow limits and $g=c_{\min}$. At and above the largest one all are at their deep limits and $g=c_{\max}$. By the intermediate value theorem, the continuous function $g$ takes every value in between. The equation
\begin{equation}\label{eq:root}
g(\mu^*)=c
\end{equation}
therefore has a root for every $c$ in the reachable interval.

If the reference recipe lies in the box, then $a_i\mu_i^\pm=b_i(u_i^\pm-u_i^0)$ shows that $\mu_i^-\le0\le\mu_i^+$ for every knob. In that case $g(0)=c_0$, and a positive correction $\Delta$ needs a positive multiplier.

\section{The optimal recipe}

Let $c$ be reachable, let $\mu^*$ be a root of \eqref{eq:root}, and put $u^*=U(\mu^*)$. This recipe lies in the box because it is clipped, and it meets the target because $g(\mu^*)=c$. It is therefore feasible. Let $u$ be any feasible recipe. Since both meet the target, $L$ equals $J$ for both, and \eqref{eq:key} becomes
\begin{equation}\label{eq:gap}
J(u)\ge J(u^*)+\frac12\sum_i w_i\,(u_i-u_i^*)^2 .
\end{equation}
All weights are positive, so the last sum is positive unless $u=u^*$. Every other feasible recipe costs strictly more than $u^*$. Together with \eqref{eq:reach}, this proves the result.

\medskip
\noindent\textbf{Result.} Under Premises 1 to 3 the problem has a solution if and only if $c_{\min}\le c\le c_{\max}$. The solution is unique and is given by
\begin{equation}\label{eq:result}
u_i^*=\operatorname{clip}\Bigl(u_i^0+\mu^*\frac{b_i}{w_i};\,\ell_i,\,h_i\Bigr),
\qquad \sum_i b_iu_i^*=c ,
\end{equation}
with one multiplier $\mu^*$ common to all knobs.
\medskip

The formula also covers a knob of zero gain, for which it returns the point of the range nearest to $u_i^0$.

The uniqueness of the recipe does not imply that of the multiplier. If at least one knob is free at $\mu^*$, its ramp rises strictly there and no other ramp falls. Then $g<c$ for all smaller multipliers and $g>c$ for all larger ones, and the root is unique. If no knob is free, $g$ may be flat on one or both sides of $\mu^*$. At $c=c_{\max}$, for example, every multiplier at or above the largest breakpoint is a root. By \eqref{eq:gap} all roots give the same recipe, so the controller may use any of them.

\section{Computing the multiplier}

Because $g$ is piecewise linear, its root follows from a finite number of operations.

\begin{enumerate}
\item Compute $c_{\min}$ and $c_{\max}$ from \eqref{eq:reach} and check that $c$ lies in the reachable interval.
\item Compute the breakpoints from \eqref{eq:break} and sort their distinct values as $m_1<\dots<m_r$, where $r\le2n$.
\item Evaluate $g$ at these points and select a segment with $g(m_k)\le c\le g(m_{k+1})$ and $g(m_k)<g(m_{k+1})$. Such a segment exists, because the values of $g$ on its rising segments cover the reachable interval.
\item Solve the linear equation $g(\mu)=c$ on that segment and insert the root in \eqref{eq:result}.
\end{enumerate}

For the last step, note that no breakpoint lies inside the selected segment. Each knob is therefore either free throughout its interior or held at one limit throughout. Let $F$ be the set of free knobs, $S$ the set of held knobs, and $\bar u_i$ the limit at which a held knob stands. On the segment,
\begin{equation}
g(\mu)=c_0+\sum_{i\in S}b_i(\bar u_i-u_i^0)+\mu A_F,\qquad A_F=\sum_{i\in F}a_i .
\end{equation}
The slope $A_F$ is positive because the segment rises. Setting $g=c_0+\Delta$ gives
\begin{equation}\label{eq:mu}
\mu^*=\frac{\Delta_F}{A_F},\qquad
\Delta_F=\Delta-\sum_{i\in S}b_i(\bar u_i-u_i^0).
\end{equation}
Here $\Delta_F$ is the part of the correction that the held knobs leave to the free ones. A free knob contributes
\begin{equation}\label{eq:share}
b_i(u_i^*-u_i^0)=a_i\mu^*=\frac{a_i}{A_F}\,\Delta_F
\end{equation}
to the depth. The free knobs thus share the remainder in proportion to $a_i=(b_is_i)^2$, the square of the depth change produced by a move of one scale.

\section{Consequences for the controller}

\subsection*{The multiplier must be found with the limits in place}

Without limits every knob is free, and \eqref{eq:mu} reduces to $\mu_{\mathrm u}=\Delta/A$ with $A=\sum_i a_i$. Suppose that the recipe is computed with this multiplier and clipped afterwards. Take the reference in the box and a reachable target with $\Delta>0$. Then $\mu_{\mathrm u}$ is positive and lies above every $\mu_i^-$. Subtracting \eqref{eq:g} from $c=c_0+A\mu_{\mathrm u}$ gives
\begin{equation}\label{eq:miss}
c-g(\mu_{\mathrm u})=\sum_i a_i\max\{0,\,\mu_{\mathrm u}-\mu_i^+\}.
\end{equation}
If no unclipped setting exceeds its limit, the sum vanishes and this recipe is the optimum. Otherwise the etch falls short by the depth that clipping has removed. Since $g$ is nondecreasing, the correct multiplier is then larger than $\mu_{\mathrm u}$, and the knobs that still have room make up the difference.

\subsection*{The recipe does not jump when a limit is reached}

Take two reachable targets $c<c'$, with the same reference, gains, weights and limits. Their multipliers are ordered in the same way, because $g$ is nondecreasing. No contribution $b_iU_i$ decreases between the two multipliers, and the changes of all contributions add up to $c'-c$. Hence
\begin{equation}
0\le b_i\bigl[u_i^*(c')-u_i^*(c)\bigr]\le c'-c .
\end{equation}
An update of the prediction $d_0$ by $\delta$ changes $c$ by $-\delta$. Provided that the target stays reachable, it therefore moves knob $i$ by at most $|\delta/b_i|$, even if knobs reach or leave their limits on the way.

\subsection*{The price of the target and of a limit}

By \eqref{eq:v}, a free knob costs $a_i\mu^{*2}/2$. Adding the costs of the held knobs and using \eqref{eq:mu} gives the least cost,
\begin{equation}\label{eq:Jstar}
J^*=\frac12\sum_{i\in S}w_i(\bar u_i-u_i^0)^2+\frac{\Delta_F^2}{2A_F}.
\end{equation}
Suppose that $\mu^*$ lies strictly inside a rising segment. Both $\mu^*$ and the breakpoints depend continuously on the target and the limits, so a small enough change of these leaves the sets $F$ and $S$ as they are. We may then differentiate \eqref{eq:Jstar} with the sets fixed. Since $\partial\Delta_F/\partial c=1$,
\begin{equation}\label{eq:dJdc}
\frac{\partial J^*}{\partial c}=\frac{\Delta_F}{A_F}=\mu^* .
\end{equation}
The multiplier is the marginal cost of depth. For a held knob $j$ we have $\partial\Delta_F/\partial\bar u_j=-b_j$, and therefore
\begin{equation}\label{eq:price}
\frac{\partial J^*}{\partial\bar u_j}
=w_j(\bar u_j-u_j^0)-b_j\mu^*
=w_j\bigl[\bar u_j-v_j(\mu^*)\bigr].
\end{equation}
This derivative is negative at an upper limit, where $v_j>h_j$, and positive at a lower limit, where $v_j<\ell_j$. In both cases widening the range lowers the cost, at a rate equal to the weight times the amount clipped off. The limits of the free knobs do not appear in \eqref{eq:Jstar}, so small changes of them have no effect.

\section{Numerical illustration: time, power and pressure}

Consider a model etch chamber with three knobs: etch time ($i=1$), source power ($i=2$) and pressure ($i=3$). All entries of the following table are assumed parameters, and the results below are those of this model.

\begin{center}
\begin{tabular}{lccccc}
\hline
Knob (unit) & $u_i^0$ & $\ell_i$ & $h_i$ & $s_i$ & $b_i$ (nm per unit)\\
\hline
Time (s) & 100 & 94 & 103 & 2 & $5$\\
Power (W) & 500 & 440 & 540 & 20 & $0.4$\\
Pressure (Pa) & 4 & 3 & 5.5 & 0.5 & $-10$\\
\hline
\end{tabular}
\end{center}

The target is $d_T=500$ nm, and the controller currently predicts $d_0=466$ nm for the reference recipe. The required correction is $\Delta=34$ nm.

\emph{Reachability.} The pressure has a negative gain, so its deep limit is its lower one. The shallowest recipe combines the shortest time, the lowest power and the highest pressure, and by \eqref{eq:model} it gives 397 nm. The opposite corner of the box gives 507 nm. The target lies between these depths, so a unique optimal recipe exists.

\emph{Breakpoints.} Equation \eqref{eq:break} gives the slopes and breakpoints below. The last column is the depth $d_0+g(\mu_i^+)-c_0$ at which each knob arrives at its deep limit.

\begin{center}
\begin{tabular}{lcccc}
\hline
Knob & $a_i$ (nm$^2$) & $\mu_i^-$ (nm$^{-1}$) & $\mu_i^+$ (nm$^{-1}$) & Depth (nm)\\
\hline
Time & 100 & $-0.300$ & 0.150 & 494.35\\
Power & 64 & $-0.375$ & 0.250 & 503.25\\
Pressure & 25 & $-0.600$ & 0.400 & 507.00\\
\hline
\end{tabular}
\end{center}

As the multiplier rises from zero, the time reaches its limit first, then the power, and last the pressure. The target lies between the first two depths in the table. On this segment the time is held at its upper limit, while power and pressure are free.

\emph{Multiplier.} The held time supplies $b_1(h_1-u_1^0)=15$ nm. This leaves $\Delta_F=19$ nm for the free knobs, whose slopes add up to $A_F=89$ nm$^2$. Equation \eqref{eq:mu} gives
\begin{equation}
\mu^*=\frac{\Delta_F}{A_F}=0.2135\ \mathrm{nm}^{-1}.
\end{equation}

\emph{Recipe.} The unclipped time is $v_1=104.27$ s, which exceeds its limit and is clipped. The other two settings lie inside their ranges, and \eqref{eq:result} yields
\begin{equation}
u_1^*=103.0\ \mathrm{s},\qquad
u_2^*=534.2\ \mathrm{W},\qquad
u_3^*=3.466\ \mathrm{Pa}.
\end{equation}
In agreement with \eqref{eq:share}, the power adds 13.66 nm and the lowered pressure adds 5.34 nm. With the contribution of the time they make up the required 34 nm.

\emph{Clipping afterwards.} Ignoring the limits would give $\mu_{\mathrm u}=0.1799$ nm$^{-1}$ and the settings 103.60 s, 528.8 W and 3.550 Pa. Cutting this time back to 103 s without recomputing the other two settings would leave the etch 2.99 nm short of the target, by \eqref{eq:miss}.

\emph{Prices.} The optimal recipe has the cost $J^*=3.153$ from \eqref{eq:Jstar}. By \eqref{eq:dJdc}, a deeper target raises this cost at the rate of 0.213 per nanometre. By \eqref{eq:price}, extending the qualified time range beyond 103 s lowers it at the initial rate of 0.317 per second, whereas small extensions of the power and pressure ranges leave both the recipe and its cost unchanged.